# Central Depolarization Field of a Uniformly Polarized Disc: a program that tests the result

```python
# Result under test: a disc (thickness t, diameter D) with rigid uniform
# polarization P along its axis, in vacuum, has the central field
#     E_z = -(P/eps0) * (1 - t/sqrt(t^2 + D^2)),
# which for D = 10 t is about 90 percent of the infinite-slab value -P/eps0.
# Dimensionless work uses t = 1, P = 1, eps0 = 1; z = 0 is the disc centre.
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import dblquad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def central_ratio(aspect):
    """Derived formula: central field over slab field, aspect = D/t."""
    return 1 - 1 / np.sqrt(1 + aspect**2)


def axis_ratio(z, radius):
    """Derived formula at height z on the axis inside the disc (t = 1)."""
    up, down = 0.5 - z, 0.5 + z
    return 1 - 0.5 * (up / np.hypot(up, radius)
                      + down / np.hypot(down, radius))


def coulomb_field(z, radius):
    """Signed axial field from Coulomb's law, Cartesian face integrals."""
    def integrand(y, x):
        total = 0.0
        for charge, height in ((1.0, 0.5), (-1.0, -0.5)):
            gap = z - height
            total += charge * gap / (x*x + y*y + gap*gap)**1.5
        return total / (4 * np.pi)
    quadrant = dblquad(integrand, 0, radius, 0,
                       lambda x: np.sqrt(max(radius**2 - x*x, 0.0)))[0]
    return 4 * quadrant


def mesh_field(eps_r, refine, radius=5.0):
    """Signed central field from div(-eps grad(phi) + P) = 0.

    Finite volumes in (r, z), upper half only: phi = 0 at z = 0 by symmetry
    and phi = 0 on a distant outer boundary.
    """
    u = np.linspace(0, 1, 50 * refine + 1)[1:]
    z_face = np.concatenate((np.linspace(0, 0.5, 12 * refine + 1),
                             0.5 + 100 * np.sinh(7*u) / np.sinh(7)))
    r_face = np.concatenate((np.linspace(0, radius, 60 * refine + 1),
                             radius + 100 * np.sinh(6*u) / np.sinh(6)))
    dz, dr = np.diff(z_face), np.diff(r_face)
    nr, nz = len(dr), len(dz)
    inside = np.zeros((nr, nz), dtype=bool)
    inside[:60 * refine, :12 * refine] = True
    eps = np.where(inside, eps_r, 1.0)
    pol = np.where(inside, 1.0, 0.0)
    ring_area = np.pi * np.diff(r_face**2)
    half_z = dz[None, :] / (2 * eps)
    half_r = dr[:, None] / (2 * eps)
    drive = pol * half_z
    diagonal = np.zeros((nr, nz))
    source = np.zeros((nr, nz))

    # Axial links between neighbouring cells, with the polarization drive.
    gz = ring_area[:, None] / (half_z[:, :-1] + half_z[:, 1:])
    push = gz * (drive[:, :-1] + drive[:, 1:])
    diagonal[:, :-1] += gz
    diagonal[:, 1:] += gz
    source[:, :-1] -= push
    source[:, 1:] += push
    # Midplane and distant top boundary, both at zero potential.
    g_mid = ring_area / half_z[:, 0]
    diagonal[:, 0] += g_mid
    source[:, 0] += g_mid * drive[:, 0]
    diagonal[:, -1] += ring_area / half_z[:, -1]
    # Radial links and distant side boundary; no flux through the axis.
    side_area = 2 * np.pi * r_face[1:, None] * dz[None, :]
    gr = side_area[:-1] / (half_r[:-1] + half_r[1:])
    diagonal[:-1] += gr
    diagonal[1:] += gr
    diagonal[-1] += side_area[-1] / half_r[-1]

    index = np.arange(nr * nz).reshape(nr, nz)
    a, b = index[:, :-1].ravel(), index[:, 1:].ravel()
    c, d = index[:-1].ravel(), index[1:].ravel()
    rows = np.concatenate((index.ravel(), a, b, c, d))
    cols = np.concatenate((index.ravel(), b, a, d, c))
    vals = np.concatenate((diagonal.ravel(), -gz.ravel(), -gz.ravel(),
                           -gr.ravel(), -gr.ravel()))
    matrix = coo_matrix((vals, (rows, cols)),
                        shape=(nr * nz, nr * nz)).tocsc()
    phi = spsolve(matrix, source.ravel()).reshape(nr, nz)
    return -phi[0, 0] / (dz[0] / 2)


# Coulomb integration against the formula, from a thick to a wide disc.
aspect_99 = np.sqrt(1 / 0.01**2 - 1)
for aspect in (1.0, 3.0, 10.0, aspect_99):
    direct = coulomb_field(0.0, aspect / 2)
    assert abs(direct + central_ratio(aspect)) < 1e-6
    if aspect == 10.0:
        coulomb_ten = -direct
    if aspect == aspect_99:
        coulomb_wide = -direct
assert abs(coulomb_wide - 0.99) < 1e-6
assert abs(coulomb_field(0.3, 5.0) + axis_ratio(0.3, 5.0)) < 1e-6
assert round(100 * coulomb_ten) == 90

# Gauss's law on a mesh; tolerance covers the finite cell size.
rigid_coarse, rigid_fine = -mesh_field(1.0, 1), -mesh_field(1.0, 2)
assert abs(rigid_fine - central_ratio(10.0)) < 1e-3
assert abs(rigid_fine - rigid_coarse) < 1e-3

# Example: round values in the regime of ferroelectric hafnia films.
thickness_nm, diameter_nm, pol_uc = 10.0, 100.0, 20.0
eps_film = 30.0          # rough relative permittivity
coercive = 1.0           # rough coercive field, MV/cm
breakdown = 4.0          # rough breakdown field, MV/cm
gap_ev = 6.0             # rough band gap, eV
ratio = central_ratio(diameter_nm / thickness_nm)
slab = pol_uc * 1e-2 / epsilon_0 / 1e8
centre = ratio * slab

# Effect neglected in the rigid disc: linear dielectric response of the film.
soft_coarse = -eps_film * mesh_field(eps_film, 1)
soft_fine = -eps_film * mesh_field(eps_film, 2)
assert abs(soft_fine - soft_coarse) < 3e-4
assert ratio < soft_fine < 1
slab_soft = slab / eps_film
centre_soft = soft_fine * slab_soft
volts_per_field = thickness_nm * 0.1      # (MV/cm) times nm gives 0.1 V
drop_rigid = centre * volts_per_field
drop_soft = centre_soft * volts_per_field
assert centre_soft > breakdown > coercive
assert drop_soft > gap_ev
compensation = 1 - coercive / centre_soft

print(f"thickness t = {thickness_nm:.0f} nm")
print(f"diameter D = {diameter_nm:.0f} nm")
print(f"polarization P = {pol_uc:.0f} uC/cm2")
print(f"aspect ratio D/t = {diameter_nm / thickness_nm:.0f}")
print(f"t/sqrt(t^2+D^2) = {1 - ratio:.6f}")
print(f"wide-disc estimate t/D = {thickness_nm / diameter_nm:.3f}")
print(f"central/slab field, formula = {ratio:.6f}")
print(f"central/slab field, Coulomb integral = {coulomb_ten:.6f}")
print(f"central/slab field, coarse mesh = {rigid_coarse:.5f}")
print(f"central/slab field, fine mesh = {rigid_fine:.5f}")
print(f"mesh shift, rigid disc = {rigid_fine - rigid_coarse:.1e}")
print(f"face/slab field on axis = {axis_ratio(0.5, 5.0):.6f}")
print(f"D/t for 99 percent = {aspect_99:.2f}")
print(f"slab field, rigid P = {slab:.1f} MV/cm")
print(f"central field, rigid P = {centre:.1f} MV/cm")
print(f"central field, rigid P = {centre * 1e8:.3e} V/m")
print(f"central field times t, rigid P = {drop_rigid:.0f} V")
print(f"rough relative permittivity = {eps_film:.0f}")
print(f"slab field with response = {slab_soft:.2f} MV/cm")
print(f"central field with response = {centre_soft:.2f} MV/cm")
print(f"central/slab field with response = {soft_fine:.4f}")
print(f"mesh shift, with response = {soft_fine - soft_coarse:.1e}")
print(f"central field times t, with response = {drop_soft:.1f} V")
print(f"rough coercive field = {coercive:.0f} MV/cm")
print(f"rough breakdown field = {breakdown:.0f} MV/cm")
print(f"rough band gap = {gap_ev:.0f} eV")
print(f"least compensated charge = {100 * compensation:.0f} percent of P")
print("no test failed")
```

Printed output:

```
thickness t = 10 nm
diameter D = 100 nm
polarization P = 20 uC/cm2
aspect ratio D/t = 10
t/sqrt(t^2+D^2) = 0.099504
wide-disc estimate t/D = 0.100
central/slab field, formula = 0.900496
central/slab field, Coulomb integral = 0.900496
central/slab field, coarse mesh = 0.90062
central/slab field, fine mesh = 0.90052
mesh shift, rigid disc = -9.8e-05
face/slab field on axis = 0.901942
D/t for 99 percent = 99.99
slab field, rigid P = 225.9 MV/cm
central field, rigid P = 203.4 MV/cm
central field, rigid P = 2.034e+10 V/m
central field times t, rigid P = 203 V
rough relative permittivity = 30
slab field with response = 7.53 MV/cm
central field with response = 7.51 MV/cm
central/slab field with response = 0.9969
mesh shift, with response = -6.0e-07
central field times t, with response = 7.5 V
rough coercive field = 1 MV/cm
rough breakdown field = 4 MV/cm
rough band gap = 6 eV
least compensated charge = 87 percent of P
no test failed
```
